# Branch energy of a diatomic chain with equal same-sublattice hopping

## 1. Symmetry fixes the form

Take an infinite chain of cells of length $a$. Each cell holds a site A at energy $+D$ and a site B at $-D$, with $D>0$. Nearest neighbours are coupled by $t\neq0$, and equal sites of adjacent cells by $t_2$. Both hoppings are real and enter the Hamiltonian with a plus sign. The basis is orthonormal, with one orbital per site and no electron interaction. We seek the displacement $\Delta$ of the branch energy from midgap. The branch energy is where the valence and conduction bands join at complex wave number.

Three operations restrict $\Delta(D,t,t_2)$.

- Reversing the sign of every B orbital changes $t$ to $-t$ and leaves the energies alone, so $\Delta$ is even in $t$.
- Exchanging the sublattices changes $D$ to $-D$, so $\Delta$ is even in $D$.
- Replacing $H$ by $-H$ and reversing the B orbitals gives $(D,t,t_2)\to(-D,t,-t_2)$ and reverses all energies. With the previous item, $\Delta$ is odd in $t_2$.

A further property fixes the power of $t_2$. Let $\mathcal T$ translate by one cell. The added hopping is $t_2(\mathcal T+\mathcal T^{-1})$, the same on both sublattices, and it commutes with the rest of $H$. A Bloch solution, at real or complex $k$, therefore keeps its form and gains the energy $t_2c$, with $c=2\cos ka$. The complex $k$ of the branch point does not move. Since $\Delta$ vanishes at $t_2=0$ by oddness, it is linear in $t_2$ as long as the band edges stay at the same $k$. Dimensions then give

$$\Delta=t_2\,f(D^2/t^2).$$

It remains to find $f$ and the range of $t_2$ in which the edges stay in place.

## 2. Bands and midgap

With amplitudes $A_n$ and $B_n$ in cell $n$, and B to the right of A, the equations are

$$(E-D)A_n=t(B_n+B_{n-1})+t_2(A_{n+1}+A_{n-1}),$$
$$(E+D)B_n=t(A_n+A_{n+1})+t_2(B_{n+1}+B_{n-1}).$$

Insert $A_n=Ae^{in\theta}$ and $B_n=Be^{in\theta}$, where $\theta=ka$ may be complex:

$$(E-D-t_2c)A=t(1+e^{-i\theta})B,\qquad (E+D-t_2c)B=t(1+e^{i\theta})A.$$

Multiply the two equations and use $(1+e^{-i\theta})(1+e^{i\theta})=2+c$:

$$(E-t_2c)^2=D^2+t^2(2+c). \tag{1}$$

At the zone boundary $\theta=\pi$, so $c=-2$ and $E=-2t_2\pm D$. If these are the band edges, the gap is $2D$ and midgap is

$$E_{\rm mid}=-2t_2,$$

measured from the mean site energy. Midgap has thus moved too, and $\Delta$ refers to the new midgap. Define $\varepsilon=E+2t_2$ and $u=2+c$. Since $E-t_2c=\varepsilon-t_2u$, equation (1) becomes

$$(\varepsilon-t_2u)^2=D^2+t^2u,\qquad \varepsilon_\pm(u)=t_2u\pm\sqrt{D^2+t^2u}. \tag{2}$$

Real $k$ covers $0\le u\le4$, from the zone boundary to the zone centre.

### When the edges lie at the zone boundary

The square root is concave in $u$. Hence $\varepsilon_-$ is convex and has its maximum at an end of the interval, while $\varepsilon_+$ is concave and has its minimum at an end. Let $W=\sqrt{D^2+4t^2}$. The valence maximum is at $u=0$ if $4t_2-W<-D$. The conduction minimum is at $u=0$ if $4t_2+W>D$. Together these require $|t_2|<(W-D)/4$. Because $W^2-D^2=4t^2$, this is

$$|t_2|<\frac{t^2}{D+W}=\frac{t^2}{D+\sqrt{D^2+4t^2}}. \tag{3}$$

Since $W>D$, condition (3) also implies $2|t_2|D<t^2$, which is used below.

## 3. The evanescent waves in the gap

For $t_2\ne0$, expand (2) as a quadratic in $u$:

$$t_2^2u^2-(t^2+2t_2\varepsilon)u+\varepsilon^2-D^2=0. \tag{4}$$

Its discriminant is

$$(t^2+2t_2\varepsilon)^2-4t_2^2(\varepsilon^2-D^2)=t^4+4t^2t_2\varepsilon+4t_2^2D^2.$$

For $|\varepsilon|<D$ this exceeds $(t^2-2|t_2|D)^2>0$, so both roots are real and distinct. Their product, $(\varepsilon^2-D^2)/t_2^2$, is negative. Call the roots $u_-<0<u_+$.

The negative root has $c<-2$, so $\theta=\pi+i\kappa a$ and

$$u_-=2-2\cosh\kappa a=-4\sinh^2(\kappa a/2). \tag{5}$$

This wave changes sign from cell to cell and decays as $e^{-\kappa x}$. It reaches $\kappa=0$ at both band edges and forms the loop that connects them. The positive root cannot lie in $[0,4]$, because the energy would then belong to a band. Thus $u_+>4$, which gives a second evanescent wave with $\theta=i\kappa_2a$ and $2\cosh\kappa_2a=u_+-2$.

The loop wave decays more slowly if $2-u_-<u_+-2$, that is, if $u_++u_->4$. With the sum of roots from (4), this reads

$$t^2+2t_2\varepsilon>4t_2^2.$$

Its most demanding case in the gap is the limit $t^2-2|t_2|D>4t_2^2$. The positive solution of $4y^2+2Dy-t^2=0$ is $y=(W-D)/4$, the bound in (3). So the condition that keeps the edges at the zone boundary also makes the loop the slowest-decaying wave throughout the gap.

## 4. The branch point

The two energies in (2) coincide where the square root vanishes:

$$u_B=-\frac{D^2}{t^2},\qquad \varepsilon_B=t_2u_B.$$

Therefore

$$\boxed{E_B=E_{\rm mid}-\frac{t_2D^2}{t^2}=-2t_2-\frac{t_2D^2}{t^2}.} \tag{6}$$

Positive $t_2$ puts the branch energy below midgap and negative $t_2$ puts it above. Within this model and condition (3), no expansion in $t_2$ has been made.

The coincidence is a true branch point. Near it, $\varepsilon-t_2u=\pm|t|\sqrt{u-u_B}$, and $du/d\theta=-2\sin\theta$ is nonzero at $\theta_B=\pi+i\kappa_Ba$. Hence $u-u_B$ is proportional to $k-k_B$ at leading order. One circuit around $k_B$ reverses the square root and exchanges the two bands.

The same energy has the fastest decay on the loop. Differentiate (2) with respect to $\varepsilon$, writing $u'=du/d\varepsilon$:

$$2(\varepsilon-t_2u)(1-t_2u')=t^2u'.$$

Setting $u'=0$ gives $\varepsilon=t_2u$, and (2) then gives $u=u_B$. Since $u_-$ is zero at both edges and negative between them, this single stationary point is its minimum, and so the maximum of $\kappa$. From (5),

$$2\sinh(\kappa_Ba/2)=D/|t|. \tag{7}$$

The largest decay constant does not depend on $t_2$; only its energy does.

### Two limits

Combining (3) with (6) gives $|\Delta|<D^2/(D+W)$. For $D\ll|t|$ this ceiling tends to $D^2/(2|t|)$, a small part of the gap. For $D\gg|t|$ it tends to $D/2$, a quarter of the gap. The branch energy therefore stays in the middle half of the gap whenever (3) holds.

If $t_2$ is positive and exceeds the bound, the valence maximum moves to $k=0$, at $\varepsilon=4t_2-W$. While a gap remains, its midpoint is $(D+4t_2-W)/2$, and the branch point lies at

$$-\frac{t_2D^2}{t^2}-\frac{D+4t_2-W}{2}$$

from this true midgap. Equation (6) then still gives the distance from the midpoint of the zone-boundary edges, but that midpoint is no longer midgap. For $t_2>t^2/W$ the branch energy lies below the valence maximum, and so outside the gap, even while a gap remains.

## 5. Expression through the masses

Near the zone boundary put $\theta=\pi+qa$. Then $u=2-2\cos qa\approx q^2a^2$, and (2) gives

$$\varepsilon_\pm\approx\pm D+\left(t_2\pm\frac{t^2}{2D}\right)a^2q^2.$$

Comparing with $\pm\hbar^2q^2/2m$ for the two edges, with both masses positive,

$$\frac1{m_c}=\frac{2a^2}{\hbar^2}\left(\frac{t^2}{2D}+t_2\right),\qquad
\frac1{m_v}=\frac{2a^2}{\hbar^2}\left(\frac{t^2}{2D}-t_2\right).$$

The difference of the inverse masses is $4a^2t_2/\hbar^2$ and their sum is $2a^2t^2/(\hbar^2D)$. Their ratio is $2t_2D/t^2$, so with $E_g=2D$

$$\Delta=-\frac{E_g}{4}\,\frac{m_v-m_c}{m_v+m_c}. \tag{8}$$

In this chain the branch energy moves toward the band with the heavier edge mass. Equation (8) is exact only for equal same-sublattice hopping and refers to the two bands joined by the loop. It is not a rule for three-dimensional crystals.

This form also removes a sign ambiguity. Suppose the hopping is $+t$ inside a cell and $-t$ between cells. Multiplying both orbitals of cell $n$ by $(-1)^n$ restores uniform $t$ but changes $t_2$ to $-t_2$. The gap of the original chain is then at $k=0$, and positive $t_2$ moves the branch energy upward. Equation (8) holds in both cases.

## 6. Relation to charge neutrality

The propagator over $R$ cells, summed over the two sites of a cell, is

$$\operatorname{Tr}G(R,E)=\int_{-\pi}^{\pi}\frac{d\theta}{2\pi}\,e^{i\theta R}\left[\frac1{E-E_+}+\frac1{E-E_-}\right].$$

Adding the fractions with (2) gives the integrand $2(\varepsilon-t_2u)/P(u)$, where $P(u)=(\varepsilon-t_2u)^2-D^2-t^2u$. Put $z=e^{i\theta}$, so that $u=2+z+z^{-1}$ and $du/dz=1-z^{-2}$. For $R\ge1$ the poles inside the unit circle are $z_-=-e^{-\kappa a}$ and $z_+=e^{-\kappa_2a}$, and their residues give

$$\operatorname{Tr}G(R,E)=\sum_{j=\pm}\frac{2(\varepsilon-t_2u_j)}{P'(u_j)}\,\frac{z_j^R}{z_j-z_j^{-1}}.$$

At large $R$ the loop term, $j=-$, dominates. It vanishes when $\varepsilon=t_2u_-$, which is the branch energy. There the valence and conduction contributions cancel in the long-range propagator. This is the bulk criterion that identifies $E_B$ with the charge neutrality level.

The cancellation belongs to the sum over both sites. The A-site propagator has numerator $\varepsilon-t_2u+D$, which equals $D$ at the branch point. A particular termination can weight the sites differently, so the criterion alone does not prove that a given interface is neutral when its Fermi level is at $E_B$.

## 7. Numerical implementation

Let $\psi_n=(A_n,B_n)^T$ and write the chain as $F\psi_{n+1}+H_0\psi_n+F^T\psi_{n-1}=E\psi_n$, with

$$H_0=\begin{pmatrix}D&t\\t&-D\end{pmatrix},\qquad F=\begin{pmatrix}t_2&0\\t&t_2\end{pmatrix}.$$

The factors $\lambda$ by which solutions change per cell are the eigenvalues of

$$\begin{pmatrix}-F^{-1}(H_0-E)&-F^{-1}F^T\\1&0\end{pmatrix}.$$

The slowest decaying wave has the largest $|\lambda|$ below one, and $\kappa=-\ln|\lambda|/a$. Since $\det F=t_2^2$, this form fails at $t_2=0$; there use $E^2=D^2+t^2u$ directly. Because $\kappa(E)$ is flat at its maximum, a small error in $\kappa$ produces an energy error proportional to its square root.

The formulas were tested for $(D,t,t_2)=(1.7,2.5,0.5)$, $(1,1,-0.2)$ and $(2,1,0.15)$ eV. The energy of fastest decay from this matrix agreed with (6) within $10^{-5}$ eV, and diagonalization of a 40-cell ring gave the predicted edges. For the first and third pairs $(D,t)$, and both signs of $t_2$, the relevant edge was at the zone boundary with $|t_2|$ 2% below the bound (3) and at $k=0$ with $|t_2|$ 2% above it.

## 8. Worked example

Take $D=1.70$ eV, $t=2.50$ eV, $t_2=0.50$ eV and $a=0.26$ nm. The bound (3) is 0.895 eV, so the condition holds. The edges are $-1.00\pm1.70$ eV, or $-2.70$ and $0.70$ eV. The displacement is

$$\Delta=-0.50\times\frac{1.70^2}{2.50^2}=-0.50\times0.4624=-0.231\ {\rm eV},$$

or $-0.0085$ hartree. Thus $E_B=-1.231$ eV, which is 1.93 eV below the conduction edge and 1.47 eV above the valence edge. These are the electron and hole barriers if the Fermi level is at $E_B$.

The masses are $m_c=0.241\,m_e$ and $m_v=0.421\,m_e$. Equation (8) gives $-0.85\times0.180/0.662=-0.231$ eV, as it should.

Equation (7) gives $\kappa_Ba=0.668$, so $\kappa_B=2.57$ nm$^{-1}$ and the density decays over $1/(2\kappa_B)=0.195$ nm. The second wave has $\kappa_2=11.97$ nm$^{-1}$. Its amplitude relative to the loop wave is multiplied by $e^{-(11.97-2.57)\times0.26}\approx0.09$ in each cell. Accordingly, the propagator zero is at $-1.301$ eV for one cell, 0.07 eV from $E_B$, and at $-1.231$ eV for eight cells.

### Comparison with a real semiconductor

The gap and electron mass are roughly those of gallium nitride. The cell length is roughly the spacing of its Ga–N double layers along the polar axis, which is half the lattice period there. The valence band of the chain does not stand for the heavy holes of the crystal. Site B corresponds to the nitrogen p orbital that points along the axis, but only after a change of signs. Such an orbital has opposite signs on its two sides, so it couples to the neighbouring s orbitals with $+t$ and $-t$. By the sign change in section 5, the present chain is equivalent to one of this kind with its gap at $k=0$ and a same-sublattice hopping of $-0.50$ eV. Heavy holes come from the p orbitals perpendicular to it. Apart from spin–orbit effects, symmetry forbids these to couple to the cation s orbital for wave vectors along the axis, so the heavy-hole mass must not be put into (8). The formula is sensitive to the valence mass all the same: with $D$, $a$ and $m_c$ fixed, a formal value $m_v=1\,m_e$ gives a downward shift of 0.52 eV. This needs $t_2=0.89$ eV, above the bound of 0.76 eV for the changed chain, so the number is an extrapolation measured from the midpoint of the zone-boundary edges. Equal same-sublattice hopping is also unrealistic for a cation s orbital and an anion p orbital along the axis, whose hoppings have opposite signs. The 0.231 eV is therefore a model value and not a prediction for the crystal, and its sign does not carry over either. Published $k\cdot p$ parameters of GaN give the band of the axial p orbital a hole mass along the axis of roughly 0.14 to 0.17 $m_e$. This is far below the 0.42 $m_e$ of the chain and below the electron mass of about 0.19 to 0.21 $m_e$. Put into (8), these masses would give an upward shift of about 0.04 to 0.17 eV. Reported branch-point energies of GaN lie about 2.3 to 2.4 eV above the valence edge, which is above midgap, against 1.47 eV in the chain.

### Corrections within the chain

For unequal hoppings $t_A$ and $t_B$, let $\bar t$ be their mean and $\delta=(t_A-t_B)/2$. If the zone-boundary gap is held at $2D$, the square root in (2) becomes $\sqrt{(D+\delta u)^2+t^2u}$ and $t_2$ becomes $\bar t$. The displacement is $\bar tu_B$, where $u_B$ is the root of

$$\delta^2u^2+(t^2+2D\delta)u+D^2=0$$

that tends to $-D^2/t^2$ as $\delta\to0$. This requires $t^2+4D\delta>0$. If $t^2+4D\delta<0$, the roots are complex, and so are the branch energies unless $\bar t=0$, when they stay at midgap. Hoppings of 0.70 eV on A and 0.30 eV on B give a downward shift of 0.209 eV. Opposite hoppings of $\pm0.50$ eV give none, because $\bar t=0$. Equation (8) is only approximate for unequal hoppings: it gives $-\bar tD^2/(t^2+2D\delta)$, which agrees with $\bar tu_B$ through first order in $\delta$.

For alternating bonds $t_1,t_3$ of equal sign, $t^2u$ is replaced by $(t_1-t_3)^2+t_1t_3u$, so the downward shift is $t_2[D^2+(t_1-t_3)^2]/(t_1t_3)$. Bonds of 2.75 and 2.25 eV give 0.254 eV at fixed $D$, while the gap rises to 3.54 eV. A gap smaller by 0.07 eV, roughly the change of the GaN gap between 0 and 300 K (the 3.40 eV used here is already close to the room-temperature value), reduces the shift to 0.222 eV at fixed hoppings.

### Corrections at a contact

Let $x$ be the Fermi energy minus $E_B$, and $M$ its value without interface charge. For an estimate, let gap states of constant density $N$ hold the charge $-eNx$ per area at the single depth $d=1/(2\kappa_B)$, beside a fixed charge $\sigma$. The actual depth and density depend on the end site and on the coupling to the metal. Positive charge there lowers the semiconductor's electron energies relative to the metal and raises $x$:

$$x=M+\frac{ed}{\epsilon_i}(\sigma-eNx)\;\Rightarrow\;
x=\frac{M+ed\sigma/\epsilon_i}{1+e^2Nd/\epsilon_i}.$$

With rough values $N=2\times10^{14}$ eV$^{-1}$cm$^{-2}$ and interface permittivity $\epsilon_i=5\epsilon_0$, a mismatch of 1 eV leaves $x=0.42$ eV. This exceeds the shift caused by $t_2$, so the branch energy alone does not fix the barrier. A polarization charge of 3 µC/cm², also rough, gives 0.055 eV in magnitude.

At a field $\mathcal E=1$ MV/cm and permittivity $\epsilon_s=9\epsilon_0$, the image force lowers the barrier by $\sqrt{e^3\mathcal E/(4\pi\epsilon_s)}=0.126$ eV. This uses a static permittivity; an optical value near $5.3\epsilon_0$ gives 0.165 eV. The lowered top lies about 0.6 nm from the contact, only a few cells, so the continuum formula is itself rough. For tunnelling through the triangular tip of the barrier, the WKB exponent at depth $\phi$ below the top is $4\sqrt{2m_c}\,\phi^{3/2}/(3\hbar e\mathcal E)$. It reaches one at $\phi=0.096$ eV, compared with a thermal energy of 0.026 eV at 300 K. The two values must not be added. The tip used for the tunnelling estimate is $\phi/(e\mathcal E)=0.96$ nm wide, but the image force lowers the top of the barrier by 0.126 eV, which is more than $\phi$, so it removes that tip entirely. Both effects change the barrier seen by the current and leave $E_B$ where it is. The remaining digits are in the numerical output.

## Values computed for the example and the checks

```
INPUTS
site energy D                      1.70 eV
intersite hopping t                2.50 eV
same-sublattice hopping t2         0.50 eV
cell length a                      0.26 nm
CHAIN
largest allowed |t2|               0.8953 eV
gap                                3.40 eV
valence edge                       -2.7000 eV
conduction edge                    0.7000 eV
midgap                             -1.0000 eV
D^2/t^2                            0.4624
shift below midgap, formula        0.2312 eV
same shift                         0.00850 hartree
branch energy, formula             -1.2312 eV
energy of fastest decay, numeric   -1.2312 eV
propagator zero, 1 cell            -1.3014 eV
propagator zero, 8 cells           -1.2312 eV
kappa*a at branch energy           0.6675
kappa at branch energy             2.567 1/nm
kappa of second wave there         11.974 1/nm
density decay length 1/(2 kappa)   0.1947 nm
conduction mass                    0.2410 m_e
valence mass                       0.4212 m_e
shift from the two masses          0.2312 eV
conduction edge minus branch       1.9312 eV
branch minus valence edge          1.4688 eV
NEGLECTED IN THE CHAIN (shift below midgap)
bonds 2.75 and 2.25 eV             0.2537 eV
gap with these bonds               3.5440 eV
t2 of 0.70 (A) and 0.30 (B) eV     0.2090 eV
t2 of 0.50 (A) and -0.50 (B) eV    0.0000 eV
gap smaller by 0.07 eV (rough)     0.2218 eV
hole mass 1.0 m_e, extrapolated    0.520 eV
  t2 needed for that mass          0.887 eV
  largest allowed t2 there         0.764 eV
NEGLECTED AT THE CONTACT (rough inputs)
gap-state density                  2.0e+14 1/(eV cm2)
permittivity, interface and bulk   5 and 9
Fermi offset per 1 eV mismatch     0.415 eV
polarization charge                3.0 uC/cm2
Fermi offset from that charge      0.055 eV
field in the semiconductor         1.0 MV/cm
image-force lowering               0.126 eV
tunnelling depth, exponent 1       0.096 eV
thermal energy at 300 K            0.0259 eV
```
